\section*{Thermal ionisation instability and glow contraction: comments in the margin}

The line under comment concerns a uniform, weakly ionised, recombination-controlled discharge at fixed field $E$ and pressure $p$. Perturbations proportional to $e^{\Omega t}\cos kz$, with $z$ perpendicular to the field, obey, for $s\gg1$ and $D_ak^2\ll s\nu_i$,
\begin{equation}
(\Omega+\beta n+D_ak^2)(\Omega+\chi k^2)\simeq s\,\nu_i\nu_T ,
\label{main}
\end{equation}
and a fast electron balance turns this into
\begin{equation}
\Omega\simeq s\,\nu_T-\chi k^2 .
\label{fast}
\end{equation}
The symbols are
\begin{equation}
\nu_T=\frac{\gamma-1}{\gamma}\frac{jE}{p},\qquad
s=\frac{d\ln\nu_i}{d\ln(E/N)},\qquad
\chi=\frac{\gamma-1}{\gamma}\frac{\lambda T}{p},
\end{equation}
where $n$ is the electron density, $N$ the gas density, $\nu_i$ the ionisation frequency, $\beta$ the recombination coefficient, $D_a$ the ambipolar diffusion coefficient and $\lambda$ the heat conductivity.

The comments rest on two balances, with $D/Dt$ the derivative following the gas:
\begin{equation}
\frac{\gamma}{\gamma-1}\frac{p}{T}\frac{DT}{Dt}=jE-L+\nabla\cdot(\lambda\nabla T),
\label{heat}
\end{equation}
\begin{equation}
\frac{Dn}{Dt}+n\nabla\cdot\mathbf v=\nu_i n-\beta n^2+\nabla\cdot(D_a\nabla n).
\label{el}
\end{equation}
The premises are: an ideal gas with constant $\gamma$; one species of positive ion with density $n$ and no attachment; electric power that heats the gas at once; $j=e\mu nE$ with $\mu N$ constant; $\nu_i$ a function of $E/N$; constant $\beta$. The heat sink $L$ is uniform and is not perturbed. It keeps the background steady, so that $jE=L$ and $\nu_i=\beta n$. Relative perturbations are written $a=\delta n/n$ and $\theta=\delta T/T$.

\subsection*{Comment 1, on ``fixed pressure''}

\textbf{Problem.} Equation \eqref{heat} has no pressure term. For an inviscid gas at rest, with molecules of mass $m$, find the pressure perturbation that accompanies $\theta$.

\textbf{Solution.} For complex amplitudes proportional to $e^{\Omega t+ikz}$, continuity and momentum give
\begin{equation}
\Omega\frac{\delta\rho}{\rho}=-ik\,\delta v,\qquad \Omega\rho\,\delta v=-ik\,\delta p .
\end{equation}
Eliminating $\delta v$ and using $p/\rho=k_BT/m$,
\begin{equation}
\frac{\delta p}{p}=-\varepsilon\,\frac{\delta\rho}{\rho},\qquad \varepsilon=\frac{m\Omega^2}{k^2k_BT}.
\end{equation}
The gas law adds $\delta\rho/\rho=\delta p/p-\theta$, hence
\begin{equation}
\frac{\delta p}{p}=\frac{\varepsilon}{1+\varepsilon}\,\theta .
\label{press}
\end{equation}
For $\varepsilon\ll1$ the pressure stays fixed on the scale of $\theta$, and $\delta N/N=-\theta$. Hot gas is thin gas. This condition is adopted from here on.

\subsection*{Comment 2, on ``fixed $E$''}

\textbf{Problem.} The conductivity varies along $z$. Why does the field not vary with it, and why does the external circuit not respond?

\textbf{Solution.} Let the background field point along $y$, and let nothing depend on $y$. The field is electrostatic, so $\nabla\times\mathbf E=0$ requires
\begin{equation}
\partial_z\,\delta E_y=\partial_y\,\delta E_z=0 .
\end{equation}
A perturbation $\delta E_y$ proportional to $\cos kz$ therefore has zero amplitude. A component $\delta E_z$ may exist, but the background has $E_z=0$, so it changes $|\mathbf E|$ and $\mathbf j\cdot\mathbf E$ in second order.

The total current changes by an integral of $\cos kz$ over the width. If the width holds a whole number of wavelengths, that integral is zero. To first order the circuit sees no change of current, and a series resistor cannot act on the mode.

\subsection*{Comment 3, on the heating rate $\nu_T$}

\textbf{Problem.} Linearise \eqref{heat}. Which density controls the Joule heating per unit volume, $n$ or $n/N$?

\textbf{Solution.} Since $\mu N$ is constant,
\begin{equation}
jE=e(\mu N)E^2\,\frac nN .
\end{equation}
At fixed $E$ the heating follows the degree of ionisation $n/N$. Its relative perturbation is
\begin{equation}
y\equiv\frac{\delta(n/N)}{n/N}=a+\theta .
\label{y}
\end{equation}
Dividing \eqref{heat} by $\gamma p/(\gamma-1)$ leaves $D\ln T/Dt$ on the left. The background temperature is uniform, so neither $\delta\mathbf v$ nor $\delta\lambda$ enters in first order:
\begin{equation}
(\Omega+\chi k^2)\,\theta=\nu_T\,y .
\label{lin1}
\end{equation}
The factor $(\gamma-1)/\gamma$ is the mark of heating at constant pressure: part of the power does the work of expansion.

\subsection*{Comment 4, on the damping $\beta n$}

\textbf{Problem.} Linearise \eqref{el}. Ionisation contributes $+\nu_i$ and recombination $-2\beta n$ to the response of $n$. Show what remains, and include the expansion of the gas.

\textbf{Solution.} Continuity of the gas is $D\ln N/Dt=-\nabla\cdot\mathbf v$. The left side of \eqref{el} is therefore $n\,D\ln(n/N)/Dt$, and division by $n$ gives
\begin{equation}
\frac{D}{Dt}\ln\frac nN=\nu_i-\beta n+\frac1n\nabla\cdot(D_a\nabla n).
\label{lnx}
\end{equation}
Thinning raises $E/N$ by the relative amount $\theta$, so $\delta\nu_i=s\nu_i\theta$. With $\beta n=\nu_i$ in the background,
\begin{equation}
\Omega\,(a+\theta)=\nu_i(s\theta-a)-D_ak^2a .
\label{lin2}
\end{equation}
The sum $\nu_i-2\beta n$ has become $-\beta n$: recombination, quadratic in $n$, wins over ionisation, linear in $n$. Replacing $a$ by $y-\theta$,
\begin{equation}
(\Omega+\nu_i+D_ak^2)\,y=\left[(s+1)\nu_i+D_ak^2\right]\theta .
\label{lin3}
\end{equation}

\subsection*{Comment 5, on the product of two brackets}

\textbf{Problem.} Combine the two linear equations, recover \eqref{main}, and decide whether the mode oscillates.

\textbf{Solution.} Multiplying \eqref{lin3} by $\Omega+\chi k^2$ and inserting \eqref{lin1},
\begin{equation}
(\Omega+\nu_i+D_ak^2)(\Omega+\chi k^2)=\nu_T\left[(s+1)\nu_i+D_ak^2\right].
\label{full}
\end{equation}
For $s\gg1$ and $D_ak^2\ll s\nu_i$ the right side tends to $s\nu_i\nu_T$, which is \eqref{main} with $\beta n=\nu_i$.

Write $A=\nu_i+D_ak^2$, $B=\chi k^2$, and $C$ for the right side of \eqref{full}. The roots are
\begin{equation}
\Omega_\pm=\tfrac12\left[-(A+B)\pm\sqrt{(A-B)^2+4C}\,\right].
\label{roots}
\end{equation}
For $s>-1$ and $\nu_T>0$ one has $C>0$. Both roots are then real, and the mode grows or decays without oscillating. The sum of the roots is negative and their product is $AB-C$, so $\Omega_+>0$ if and only if $AB<C$.

\subsection*{Comment 6, on ``fast electron balance'' and contraction}

\textbf{Problem.} State what ``fast'' requires, derive \eqref{fast}, find the marginal wavenumber of \eqref{full}, and show where the current goes.

\textbf{Solution.} Fast means $|\Omega|\ll\nu_i$ and $D_ak^2\ll\nu_i$. Equation \eqref{lin3} then reduces to $y=(s+1)\theta$, and \eqref{lin1} gives
\begin{equation}
\Omega=(s+1)\nu_T-\chi k^2 .
\label{fast1}
\end{equation}
For $s\gg1$ this becomes \eqref{fast}. The extra unit in $s+1$ comes from the mobility, which rises as the gas thins.

Because $j$ is proportional to $n/N$ at fixed $E$,
\begin{equation}
\frac{\delta j}{j}=y=(s+1)\,\theta .
\label{cur}
\end{equation}
Current gathers where the gas is hot, heats it further, and leaves the cool strips. A growing mode of this kind is the linear onset of glow contraction.

The margin $AB=C$ is a quadratic equation for $k^2$. With $b=\chi\nu_i-\nu_TD_a$ its positive root is
\begin{equation}
k_c^2=\frac{-b+\sqrt{b^2+4\chi D_a(s+1)\nu_i\nu_T}}{2\chi D_a} .
\label{kc}
\end{equation}
Modes with $k<k_c$ grow, since $AB-C$ is negative at $k=0$ and has one positive zero in $k^2$.

\subsection*{Comment 7, on a background that flows and warms}

\textbf{Problem.} In a fast flow the heat leaves with the gas. Follow a slice that spends a time $\tau$ between plates at fixed $E$, with $L=0$. By what factor does a temperature ripple grow?

\textbf{Solution.} The flow is along $x$, the field along $y$, the ripple along $z$. Further premises: the streamwise velocity is uniform across a slice; the uniform part of the expansion is taken up along $x$, so $k$ is fixed; conduction along $x$ and to the walls is left out; $s$ and $\chi$ are constant; the electron balance is fast from the inlet on.

Let $r=T/T_{\rm in}$ for the unperturbed slice. Fast balance gives $n\propto r^s$, hence $n/N\propto r^{s+1}$. With $\nu_0$ the inlet value of $\nu_T$,
\begin{equation}
\frac{d\ln r}{dt}=\nu_0\,r^{s+1},\qquad
r(t)=\left[1-(s+1)\nu_0t\right]^{-1/(s+1)} .
\label{r}
\end{equation}
For the ripple, subtracting the background from the heat balance gives
\begin{equation}
\frac{d\ln\theta}{dt}=(s+1)\,\nu_T(t)-\chi k^2=(s+1)\frac{d\ln r}{dt}-\chi k^2 .
\end{equation}
This is \eqref{fast1} with a rate that rises along the path. Integration yields the gain
\begin{equation}
G=\frac{\theta(\tau)}{\theta(0)}=r(\tau)^{s+1}e^{-\chi k^2\tau}
=\frac{e^{-\chi k^2\tau}}{1-(s+1)\nu_0\tau} .
\label{G}
\end{equation}
It holds for $(s+1)\nu_0\tau<1$. The inlet power density must therefore stay below
\begin{equation}
(jE)_{\max}=\frac{\gamma}{\gamma-1}\,\frac{p}{(s+1)\,\tau} .
\label{Pmax}
\end{equation}
Within the model, the temperature diverges inside the discharge if the inlet power density lies above this limit. At half the limit a ripple of long wavelength doubles.

\subsection*{Comment 8, on a fast-flow model discharge}

\textbf{Problem.} Apply the chain to a discharge in a model gas without electron attachment, with a residence time of 1 ms. Find the growth rate at the inlet, the gain, and the power limit.

\textbf{Solution.} The parameters of the model are assumed: $m=$ 30 amu, $\gamma=$ 1.4, $p=$ 2 kPa, $T_{\rm in}=$ 300 K, inlet power density 0.5 W/cm$^3$, $s=$ 8, $n=$ 10¹⁰ cm$^{-3}$ at the inlet, $\beta=$ 10⁻⁶ cm$^3$/s, $D_a=$ 200 cm$^2$/s, $\chi=$ 10 cm$^2$/s, and a ripple of wavelength 4 cm.

\emph{Rates.} The inlet heating rate is $\nu_0=$ 71.4 s$^{-1}$, and $\nu_i=\beta n=$ 1.00 × 10⁴ s$^{-1}$. Conduction damps the ripple at $\chi k^2=$ 24.7 s$^{-1}$.

\emph{Growth with a steady background.} If a sink held the inlet state steady, \eqref{fast1} would give $\Omega=$ 618 s$^{-1}$, and its form \eqref{fast} for large $s$ would give 547 s$^{-1}$. The root \eqref{roots}, which keeps the delay and the diffusion of the electrons, is 560 s$^{-1}$. Growth requires a wavelength above $2\pi/k_c=$ 1.00 cm.

\emph{Premises.} At the inlet $\nu_i$ is 16.2 times the rate from \eqref{fast1}, and $D_ak^2/\nu_i=$ 0.049. Comment 1 gives $\varepsilon=$ 1.9 × 10⁻⁴ for the same rate.

\emph{Gain in the flow.} Without the sink, $(s+1)\nu_0\tau=$ 0.643, which is below 1. The slice leaves at 336 K, and \eqref{G} gives $G=$ 2.73. An assumed inlet temperature ripple of 0.5 \% becomes 1.37 \% at the outlet. By \eqref{cur} the current density there carries a ripple of 12.3 \% to first order.

\emph{Limit.} Equation \eqref{Pmax} gives 0.778 W/cm$^3$. At fixed pressure and $s$ this limit is inversely proportional to the residence time: halving $\tau$ doubles the inlet power density that the model discharge can take before its temperature diverges.